# Converting a time-to-breakdown Weibull slope to charge under decaying current

**Question**

I am stuck on an exercise about oxide breakdown. Identical capacitors are stressed at constant voltage. The gate current decays during the stress, and the injected charge per unit area grows as time to the power 0.8. The times to breakdown follow a Weibull distribution with slope 1.6. What is the Weibull slope of the charge to breakdown?

My attempt was: charge goes as $t^{0.8}$, so every exponent of time gets multiplied by 0.8, and the slope is $1.6\times0.8=1.28$. But a friend says that I should divide. I also suspect that a Jacobian is missing, because a probability density changes when its variable changes. Which is right, and does the answer depend on whether time or charge causes the breakdown? I would also like to see how this fits the percolation picture, where the slope is related to the number of traps in the breakdown path.

**Answer**

Your friend is right: you divide, and the slope is 2.0. The safest way to see it is to work with the failed fraction instead of the density, because then no Jacobian is needed.

**What is being assumed**

Let $F_t(t)$ be the fraction of devices that have failed by time $t$. The Weibull distribution is

$$F_t(t)=1-\exp\left[-\left(\frac{t}{t_{63}}\right)^{\beta_t}\right],\qquad \beta_t=1.6 .$$

At $t=t_{63}$ the failed fraction is $1-1/e$, or 63.2 %. The slope gets its name from the Weibull plot, whose vertical axis is $W=\ln[-\ln(1-F)]$. Here $W=\beta_t\ln(t/t_{63})$, a straight line of slope $\beta_t$ against $\ln t$.

I also assume that all devices carry the same current density $J(t)$. Then one curve $Q(t)$ gives the injected charge density of every device that is still alive. Write the current as

$$J(t)=J_1\left(\frac{t}{t_1}\right)^{n-1},\qquad n=0.8,$$

where $J_1$ is the current density at the reference time $t_1$. The current falls as $t^{-0.2}$. Integrating from zero gives

$$Q(t)=\int_0^t J(t')\,dt'=\frac{J_1t_1}{n}\left(\frac{t}{t_1}\right)^n .$$

The current diverges at $t=0$, but its integral is finite because $n>0$. Dividing $tJ$ by $Q$ gives $tJ/Q=n$, a relation that will be useful below.

**The conversion**

The current is positive, so $Q(t)$ increases with time. A device has therefore failed by time $t$ if, and only if, it has failed by the charge $Q(t)$. The two failed fractions are equal:

$$F_Q\big(Q(t)\big)=F_t(t).$$

Now express time through charge. With $Q_{63}=Q(t_{63})$, the power law gives

$$\frac{Q}{Q_{63}}=\left(\frac{t}{t_{63}}\right)^n
\quad\Longrightarrow\quad
\frac{t}{t_{63}}=\left(\frac{Q}{Q_{63}}\right)^{1/n}.$$

The inversion is where the division comes from. Your exponent rule would be correct for replacing charge by time, but here you replace time by charge. Substituting,

$$F_Q(Q)=1-\exp\left[-\left(\frac{Q}{Q_{63}}\right)^{\beta_t/n}\right].$$

This is again a Weibull distribution, with slope

$$\beta_Q=\frac{\beta_t}{n}=\frac{1.6}{0.8}=2.0 .$$

There is a quick way to check the direction. Since $\ln Q$ equals $0.8\ln t$ plus a constant, the charges are less spread on a logarithmic axis than the times. The same rise in $W$ takes place over a shorter horizontal distance, so the slope must go up. The value 1.28 would mean a wider spread in charge than in time.

**Where the Jacobian went**

It is present if you use densities, and it gives the same result. Differentiating $F_t$,

$$f_t(t)=\frac{\beta_t}{t_{63}}\left(\frac{t}{t_{63}}\right)^{\beta_t-1}\exp\left[-\left(\frac{t}{t_{63}}\right)^{\beta_t}\right].$$

The density in charge is $f_Q=f_t\,dt/dQ$, and the inverted power law gives

$$\frac{dt}{dQ}=\frac{t_{63}}{nQ_{63}}\left(\frac{Q}{Q_{63}}\right)^{1/n-1}.$$

In the product, the power of $Q/Q_{63}$ in front of the exponential is

$$\frac{\beta_t-1}{n}+\frac1n-1=\frac{\beta_t}{n}-1 ,$$

and the constant in front is $\beta_t/(nQ_{63})$. That is the Weibull density of slope $\beta_t/n$. Without the Jacobian, both would come out wrong.

**Time or charge as the cause**

The conversion does not ask what causes the damage. It relabels the horizontal axis, so it holds whether the wear is driven by time at voltage or by charge, provided that all devices share the same $Q(t)$.

At constant current $n=1$, and the two slopes are equal. A current that rises as a power of time has $n>1$, and the charge slope is then the smaller one. For a decaying current $0<n<1$, and the charge slope is the larger one.

**A numerical case**

Take a 4 nm SiO$_2$ gate oxide at 10 MV/cm with an area of $10^{-6}$ cm$^2$. Let the current density be 10 mA/cm$^2$ at $t_1=1$ s, and let $t_{63}=1000$ s. Then

$$Q_{63}=\frac{0.010\times1}{0.8}\,(1000)^{0.8}=0.0125\times251.2=3.14\ \text{C/cm}^2 .$$

The current density at 1000 s is 2.51 mA/cm$^2$. Multiplying it by 1000 s gives 2.51 C/cm$^2$, which is too low because the current was larger earlier. Dividing by $n=0.8$ corrects for that and returns 3.14 C/cm$^2$.

For 1 % failures, $-\ln(0.99)=0.01005$, so

$$t_{1\%}=1000\times(0.01005)^{1/1.6}=56.4\ \text{s},\qquad Q_{1\%}=0.315\ \text{C/cm}^2 .$$

For 99 % failures the values are 2597 s and 6.74 C/cm$^2$. Between these two points $W$ rises from $-4.60$ to $1.53$, that is, by 6.13. The times differ by a factor of 46.0 and the charges by a factor of 21.4. The slopes are therefore

$$\frac{6.13}{\ln46.0}=1.60,\qquad \frac{6.13}{\ln21.4}=2.00 .$$

Percentiles can be carried over one by one in this way, but means cannot. To find the mean charge, put $u=(Q/Q_{63})^{\beta_Q}$, which has the density $e^{-u}$:

$$\langle Q\rangle=Q_{63}\int_0^\infty u^{1/\beta_Q}e^{-u}\,du=Q_{63}\,\Gamma\left(1+\frac1{\beta_Q}\right)=2.78\ \text{C/cm}^2 .$$

The same formula for time gives a mean of 897 s. The charge at that time is 2.88 C/cm$^2$, about 3 % above the mean charge. The difference has this sign because $t^{0.8}$ is a concave function: its average lies below its value at the average time.

**The percolation picture**

Divide the oxide into cubic cells of side $a=1$ nm. A 4 nm film then has $m=4$ cells in each vertical column. Stress fills cells with traps at random, and breakdown occurs when one column is full. This simple version counts straight vertical paths and ignores tilted ones.

If a fraction $p$ of the cells is filled, independently of each other, a given column is full with probability $p^m$. A device with $N$ columns survives if none is full, so

$$1-F=(1-p^m)^N .$$

For small $p^m$, $\ln(1-p^m)\approx-p^m$, and hence $F\approx1-\exp(-Np^m)$. The 63.2 % point is at $Np_{63}^m=1$, or $p_{63}=N^{-1/m}$. Let the filled fraction grow with charge as

$$p=p_{63}\left(\frac{Q}{Q_{63}}\right)^\alpha .$$

Then $Np^m=(Q/Q_{63})^{m\alpha}$, which gives $\beta_Q=m\alpha$. With $\alpha=0.5$ this is $4\times0.5=2.0$. I chose $\alpha$ to match the exercise, so this is a consistent picture and not a prediction of the slope.

In terms of time, $p$ grows as $t^{n\alpha}$, and the slope is $\beta_t=nm\alpha=0.8\times2.0=1.6$. Here multiplication by 0.8 is correct, because you are going from charge to time. It also follows that $\beta_t/\alpha=3.2$ is not the number of traps in the path. If $\alpha$ describes growth with charge, it must be paired with the charge slope: $\beta_Q/\alpha=4$.

I tested this by filling cells at random in 4000 simulated devices of 2000 columns each and recording the first full column in each. Breakdown charges were converted to times with a numerically integrated current. The fitted slopes were 2.003 for charge and 1.603 for time, against 2.0 and 1.6.

The real device has $N=10^{-6}\ \text{cm}^2/(1\ \text{nm})^2=10^8$ columns. Hence $p_{63}=(10^8)^{-1/4}=0.01$: one cell in a hundred is filled at the 63.2 % point. That is $10^{19}$ traps per cm$^3$, or $4\times10^{12}$ per cm$^2$ of the 4 nm film. These densities belong to straight columns. If each step of the path may also lead to any of the eight neighbouring columns, there are $9^3=729$ times as many paths, and $p_{63}$ falls to about 0.002. The slope stays close to $m\alpha$, because a path still needs $m$ traps.

**Why the correct slope matters: area scaling**

Suppose a device has ten times the area, with the same $J(t)$ and the same independent, uniform trap generation. It survives if ten small devices all survive, so its survival probability is the tenth power of the old one:

$$1-F=\exp\left[-10\left(\frac{Q}{Q_{63}}\right)^{\beta_Q}\right].$$

The new 63.2 % charge makes the exponent equal to $-1$, so it is $10^{-1/\beta_Q}Q_{63}=0.316\,Q_{63}$, or 0.99 C/cm$^2$. For time the factor is $10^{-1/1.6}=0.237$, which gives 237 s. The two agree, since $0.237^{0.8}=0.316$. With a charge slope of 1.28 the factor would have been 0.166, in conflict with the time data.

**When the current is not a pure power law**

For any common current, the chain rule gives the local slope of the Weibull plot. Since $dW/d\ln t=\beta_t$ and $d\ln Q/d\ln t=tJ/Q$,

$$\frac{dW}{d\ln Q}=\beta_t\,\frac{Q}{tJ}.$$

For the power law $tJ/Q=n$, and the earlier result returns. Otherwise the slope varies along the plot, and the charge distribution is not strictly Weibull.

First, a real current does not diverge at $t=0$. Replace $t$ by $t+\tau$ in the current, with $\tau=1$ s. Integrating from zero now leaves a term from the lower limit:

$$Q=\frac{J_1t_1}{n}\left[\left(\frac{t+\tau}{t_1}\right)^n-\left(\frac{\tau}{t_1}\right)^n\right].$$

Dividing by $tJ$ gives the local slope

$$\frac{dW}{d\ln Q}=\frac{\beta_t}{n}\,\frac{t+\tau}{t}\left[1-\left(\frac{\tau}{t+\tau}\right)^n\right].$$

At $t_{63}$ this is 1.994. At the 1 % point, 56.4 s, it is 1.956. So a current that decays as $t^{-0.2}$ at late times is not quite enough: the charge itself must follow $t^{0.8}$, and the early part of the stress contributes to it.

Second, thin oxides can develop a stress-induced leakage current. As a simple model, add a constant background equal to 5 % of the current at $t_{63}$. In units of $J(t_{63})\,t_{63}$, the charge at $t_{63}$ is $1/0.8+0.05=1.30$, while $tJ$ is 1.05. The local slope is

$$1.6\times\frac{1.30}{1.05}=1.98 .$$

**When devices carry different currents**

Let each device have its own factor $c$ in the current, so that $\ln Q=n\ln t+\ln c+\text{constant}$. There is then no common curve, and the equality of failed fractions fails. If $c$ is independent of the breakdown time, the variances add.

The variance of $\ln Q$ without this spread follows from $\ln(Q/Q_{63})=(\ln u)/\beta_Q$, with $u$ as above. The average of $u^s$ is $\Gamma(1+s)$, and the second derivative of $\ln\Gamma(1+s)$ at $s=0$ is the variance of $\ln u$, equal to $\pi^2/6$. Thus

$$\text{Var}(\ln Q)=\frac{\pi^2}{6\beta_Q^2}+\sigma^2 ,$$

where $\sigma$ is the standard deviation of $\ln c$. For $\sigma=0.10$ this is $0.411+0.010=0.421$. Defining an effective slope as that of the Weibull distribution with the same variance,

$$\beta_\text{eff}=\frac{\pi}{\sqrt{6\times0.421}}=1.98 .$$

If $c$ and the breakdown time are correlated, a covariance term $2n\,\text{Cov}(\ln t,\ln c)$ is added, and it can have either sign. In that case it is best to integrate the measured current of each device and fit the individual charges.

**How this compares with a real oxide**

The thickness, field, current and lifetime above were chosen for illustration and are not measured data. The size of the decay can be checked with a rough estimate. Between 1 s and 1000 s the current falls by a factor of 3.98. If trapped electrons cause this, one can estimate how many are needed.

Put a sheet of $s$ electrons per unit area at mid-oxide. With the electrode voltages fixed, it raises the barrier by $e^2s/(2\varepsilon)$ times the distance to the nearer electrode, where $\varepsilon$ is the permittivity of the oxide. For a barrier of 3.1 eV and an effective mass of 0.42 electron masses, the tunnelling exponent without trapped charge is 24.16. It has to grow by $\ln3.98=1.38$, which takes $4.4\times10^{12}$ electrons per cm$^2$. This estimate keeps the exponent and neglects changes in the prefactor and the image force.

That is 1.1 times the $4.0\times10^{12}$ traps per cm$^2$ present at the 63.2 % point in the percolation model. A difference of 10 % is within the error of such an estimate (a mass of 0.5 lowers the sheet value to $4.0\times10^{12}$), so the total at 1000 s alone does not settle whether the generated traps suffice. The time dependence matches less well: the generated traps grow as $t^{0.4}$, and a sheet of them would bring the current at 10 s to 0.88 of its value at 1 s, whereas $t^{-0.2}$ requires 0.63. In the percolation model, however, the traps are spread evenly through the film. For electrons spread in the same way, the estimate rises to about $6.6\times10^{12}$ per cm$^2$, and the generated traps fall short even with one electron in each. Tilted paths would widen the gap, since breakdown would come at a lower trap density. Within this rough model, then, a decay as $t^{-0.2}$ over three decades is strong for a 4 nm film, unless traps present before the stress also hold charge. The exponent 0.8 should be read as given by the exercise; for a real film, take it from the measured current.

The assumptions most open to doubt in a real device are the common current and the pure power law. The finite early current and the constant leakage assumed above each move the local slope by less than 3 % between the 1 % and 99 % points. The current spread lowers the effective slope by only about 1 %, but it bends the plot at late failures: for a lognormal $c$ with $\sigma=0.10$, the local slope is about 1.96 at the 63 % point, 1.91 at 90 % and 1.84 at 99 %. A leakage that grows during the stress also acts mostly at late failures. If it grows in proportion to time and reaches the same 5 % at $t_{63}$, the local slope there is $1.6\times1.275/1.05=1.94$, and it falls further at later times. The number of devices matters more. In 1000 simulated experiments with 50 devices each, the charge slope fitted by maximum likelihood had a standard deviation of 0.23, or 11 % of the true value, and a mean of 2.05, slightly high. From one such experiment you could not tell 2.0 from 1.95, whereas 1.28 lies about three standard deviations away. A least-squares line through the Weibull plot scatters more, by about 0.28, and the margin then shrinks to 2.3 to 2.5 standard deviations. The numerical output below lists the main values used here.

## Calculated quantities

```
charge exponent n: 0.8; time slope: 1.6
charge slope, formula: 2.000
charge slope, from integrated current: 2.00000
slope if wrongly multiplied: 1.28
charge slope at constant current: 1.600
oxide thickness: 4.0 nm; cell: 1.0 nm
oxide field: 10.0 MV/cm; area: 1.0e-06 cm2
current density at 1 s: 10.00 mA/cm2
current density at t63: 2.512 mA/cm2
current decay factor, 1 s to t63: 3.981
F = 1.0 %: t = 56.4 s, Q = 0.3148 C/cm2
F = 63.2 %: t = 1000.0 s, Q = 3.1399 C/cm2
F = 99.0 %: t = 2597.3 s, Q = 6.7380 C/cm2
time ratio 99 % to 1 %: 46.04
charge ratio 99 % to 1 %: 21.41
mean breakdown time: 896.6 s
mean breakdown charge: 2.7826 C/cm2
charge at the mean time: 2.8773 C/cm2
cells per column m: 4; trap exponent alpha: 0.5
simulated devices: 4000; columns in each: 2000
simulated p63: 0.1487; formula: 0.1495
simulated charge slope: 2.003; time slope: 1.603
simulated slope ratio: 1.2500
columns in real device: 1.00e+08; p63: 0.0100
critical trap density: 1.00e+19 cm^-3
critical trap sheet density: 4.00e+12 cm^-2
early-current delay: 1.0 s
  charge slope at 1 % failure: 1.956
  charge slope at t63: 1.994
leakage background: 0.1256 mA/cm2
  charge slope at t63: 1.981
  charge slope at 99 % failure: 1.977
current spread (std of ln J): 0.10
  effective charge slope, formula: 1.976
  effective charge slope, sampled: 1.978
fit to 50 devices: mean charge slope 2.054
  standard deviation of fitted slope: 0.229
barrier: 3.1 eV; mass ratio: 0.42
relative permittivity of oxide: 3.9
tunnelling exponent without trapped charge: 24.16
trapped electrons needed for decay: 4.38e+12 cm^-2
trapped electrons / critical traps: 1.10
```
